# Local-Field Corrections to the Additive EUV Refractive Index: a program that tests the result

```python
"""Local-field corrections to additive EUV polarizabilities.

Result under test: with x = 4 pi sum_j N_j alpha_j (N_j number density,
alpha_j complex polarizability volume, time factor exp(-i w t)),
    n^2 = 1 + x/(1 - x/3),   n - 1 = x/2 + x^2/24 + 5 x^3/144 + ...
The additive rule is n - 1 = x/2.  The index is n = 1 - delta + i beta.
L is the local-field factor: 0 without local field, 1/3 for Lorentz-Lorenz.
Lengths are in nm, polarizability volumes in nm^3.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import erfc

PI = np.pi


def index(x, L=1/3):
    """Refractive index for local-field factor L."""
    return np.sqrt(1 + x/(1 - L*x) + 0j)


def ball_field_integral(source):
    """Volume integral of the field of a unit z dipole over the unit ball,
    obtained from the potential on the surface."""
    u, wu = np.polynomial.legendre.leggauss(60)
    phi = 2*PI*np.arange(120)/120
    U, F = np.meshgrid(u, phi, indexing="ij")
    s = np.sqrt(1 - U**2)
    normal = np.stack([s*np.cos(F), s*np.sin(F), U], axis=-1)
    d = normal - source
    potential = d[..., 2]/np.linalg.norm(d, axis=-1)**3
    weight = wu[:, None]*(2*PI/120)
    return -np.einsum("ij,ijk->k", weight*potential, normal)


def dipole_tensors(pos, side, eta_side=5.0):
    """Ewald field tensors in a periodic cube, zero macroscopic field.
    Element [i, j] maps dipole j (with images) to the field at site i;
    the field of a dipole on itself is left out."""
    m, eta, volume = len(pos), eta_side/side, side**3
    eye3, diagonal = np.eye(3), np.eye(m, dtype=bool)
    diff = pos[:, None] - pos[None]
    diff = diff - side*np.round(diff/side)
    T = np.zeros((m, m, 3, 3))
    for shift in product((-1, 0, 1), repeat=3):
        r = diff + side*np.array(shift)
        r2 = np.sum(r*r, axis=-1)
        home = shift == (0, 0, 0)
        if home:
            r2[diagonal] = 1.0
        r1 = np.sqrt(r2)
        g = 2*eta/np.sqrt(PI)*np.exp(-eta**2*r2)
        B = erfc(eta*r1)/r1**3 + g/r2
        C = 3*erfc(eta*r1)/r1**5 + g*(2*eta**2 + 3/r2)/r2
        if home:
            B[diagonal] = 0.0
            C[diagonal] = 0.0
        T += C[..., None, None]*r[..., :, None]*r[..., None, :]
        T -= B[..., None, None]*eye3
    k = np.array(list(product(range(-8, 9), repeat=3)))
    k2 = np.sum(k*k, axis=1)
    G = 2*PI/side*k[(k2 > 0) & (k2 <= 72)]
    G2 = np.sum(G*G, axis=1)
    w = 4*PI/volume*np.exp(-G2/(4*eta**2))/G2
    phase = np.exp(1j*pos @ G.T)
    for a in range(3):
        for b in range(3):
            part = (phase*(w*G[:, a]*G[:, b])) @ phase.conj().T
            T[:, :, a, b] -= part.real
    T[diagonal] += 4*eta**3/(3*np.sqrt(PI))*eye3
    return T


# --- averages of a dipole field over a ball --------------------------------
inside = ball_field_integral(np.array([0.2, -0.1, 0.3]))
assert np.allclose(inside, [0, 0, -4*PI/3], atol=1e-8)
far = np.array([0.6, 0.5, 1.5])
dist = np.linalg.norm(far)
unit = -far/dist
centre_field = (3*unit*unit[2] - np.array([0, 0, 1]))/dist**3
assert np.allclose(ball_field_integral(far), 4*PI/3*centre_field, atol=1e-8)

# --- local-field factor from lattice sums ----------------------------------
lattices = {
    "simple cubic": [[0, 0, 0]],
    "body-centred": [[0, 0, 0], [.5, .5, .5]],
    "face-centred": [[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]}
lattice_L = {}
for name, basis in lattices.items():
    basis = np.array(basis, dtype=float)
    for eta_side in (4.0, 5.0):
        field = dipole_tensors(basis, 1.0, eta_side)[0].sum(axis=0)
        L_tensor = field/(4*PI*len(basis))
        assert np.allclose(L_tensor, np.eye(3)/3, atol=1e-7)
    lattice_L[name] = np.trace(L_tensor)/3

# --- series for a general local-field factor -------------------------------
X, Ls = sp.symbols("x L")
series = sp.expand(sp.series(sp.sqrt(1 + X/(1 - Ls*X)), X, 0, 4).removeO())
c1, c2, c3 = [sp.expand(series.coeff(X, j)) for j in (1, 2, 3)]
third = sp.Rational(1, 3)
assert c1 == sp.Rational(1, 2)
assert sp.simplify(c2 - (Ls/2 - sp.Rational(1, 8))) == 0
assert c2.subs(Ls, third) == sp.Rational(1, 24)
assert c3.subs(Ls, third) == sp.Rational(5, 144)
assert c2.subs(Ls, sp.Rational(1, 4)) == 0

# --- transparent reference case n = 0.98 and visible contrast n = 1.5 ------
reference = {}
for n_ref in (0.98, 1.5):
    x_ref = 3*(n_ref**2 - 1)/(n_ref**2 + 2)
    net = (n_ref - 1)/(x_ref/2) - 1
    local = (n_ref - 1)/(index(x_ref, 0).real - 1) - 1
    reference[n_ref] = (x_ref, net, local)
x98, net98, local98 = reference[0.98]
assert abs(net98 - (0.98 - 1)/6) < 0.02**2
assert abs(local98 - 2*(0.98 - 1)/3) < 0.02**2
assert abs(reference[1.5][1]) > 0.1

# --- model resist ----------------------------------------------------------
energy_eV = 92.0
host_density, absorber_density = 100.0, 1.0       # atoms per nm^3
host_f, absorber_f = 2.4 - 0.5j, 10.0 - 20.0j      # f1 - i f2
thickness = 40.0                                   # nm
omega = energy_eV*const.e/const.hbar
wavelength = 2*PI*const.c/omega*1e9
free_electron = -const.e**2/(4*PI*const.epsilon_0*const.m_e*omega**2)*1e27
alpha_host, alpha_abs = free_electron*host_f, free_electron*absorber_f
x_host = 4*PI*host_density*alpha_host
x_abs = 4*PI*absorber_density*alpha_abs
x = x_host + x_abs

r_e = const.physical_constants["classical electron radius"][0]*1e9
f2_density = -(host_density*host_f + absorber_density*absorber_f).imag
mu_atomic = 2*r_e*wavelength*f2_density
assert abs(4*PI*(x/2).imag/wavelength/mu_atomic - 1) < 1e-6

n_add, n_none, n_quarter, n_LL = 1 + x/2, index(x, 0), index(x, .25), index(x)


def changes(new, old):
    """Fractional changes of delta and beta from old to new."""
    return ((new.real - 1)/(old.real - 1) - 1, new.imag/old.imag - 1)


net_delta, net_beta = changes(n_LL, n_add)
loc_delta, loc_beta = changes(n_LL, n_none)
xr, xi = x.real, x.imag
assert abs(net_delta - (xr**2 - xi**2)/(12*xr)) < abs(x)**2
assert abs(net_beta - xr/6) < abs(x)**2
assert abs(loc_delta - (xr**2 - xi**2)/(3*xr)) < abs(x)**2
assert abs(loc_beta - 2*xr/3) < abs(x)**2
remainder = n_LL - 1 - x/2 - x**2/24
assert abs(remainder/(5*x**3/144) - 1) < 2*abs(x)
cross = (n_LL - 1) - (index(x_host) - 1) - (index(x_abs) - 1)
assert abs(cross/(x_host*x_abs/12) - 1) < 2*abs(x)
assert abs(n_quarter - n_add) < 0.2*abs(n_LL - n_add)

# --- strong absorption with small delta: relative claim fails for delta ----
x_strong = -0.002 + 0.04j
strong_delta, strong_beta = changes(index(x_strong), 1 + x_strong/2)
assert abs(strong_delta) > 0.05 and abs(strong_beta) < 0.01

# --- disorder: coupled dipoles in random periodic boxes --------------------
rng = np.random.default_rng(7)
side, host_gap, absorber_gap = 1.0, 0.12, 0.20
n_host = int(round(host_density*side**3))
n_absorber = int(round(absorber_density*side**3))
assert n_absorber == 1
alphas = np.array([alpha_abs]*n_absorber + [alpha_host]*n_host)
a3 = np.repeat(alphas, 3)
ones = np.tile(np.eye(3), (len(alphas), 1))
disorder, x_boxes = [], []
for box in range(6):
    sites = [rng.random(3)*side]
    while len(sites) < len(alphas):
        trial = rng.random(3)*side
        d = np.array(sites) - trial
        d = np.linalg.norm(d - side*np.round(d/side), axis=1)
        if d[0] > absorber_gap and np.all(d[1:] > host_gap):
            sites.append(trial)
    T4 = dipole_tensors(np.array(sites), side)
    pair_trace = np.einsum("ijaa->ij", T4)/3
    assert np.allclose(pair_trace, 4*PI/(3*side**3), atol=1e-6)
    T = T4.transpose(0, 2, 1, 3).reshape(len(a3), len(a3))
    dipoles = np.linalg.solve(np.diag(1/a3) - T, ones)
    response = 4*PI*(ones.T @ dipoles)/side**3
    x_eff = 1/(np.trace(np.linalg.inv(response))/3 + 1/3)
    v = a3[:, None]*ones
    Tv = T @ v
    total = alphas.sum()
    second = v.T @ Tv
    fluctuation = Tv.T @ (a3[:, None]*Tv) - second @ second/total
    predicted = np.trace(fluctuation)/(3*total)
    shift = x_eff/x - 1
    assert abs(shift - predicted) < 0.2*abs(predicted)
    disorder.append(shift)
    x_boxes.append(x_eff)
mean_shift = np.mean(disorder)
assert abs(mean_shift) < abs(x)/12
dis_delta, dis_beta = changes(index(np.mean(x_boxes)), n_LL)

# --- other neglected effects -----------------------------------------------
radius = (3/(4*PI*(host_density + absorber_density)))**(1/3)
retardation = (2*PI*radius/wavelength)**2
den_delta, den_beta = changes(index(1.02*x), n_LL)
x_bond = x + 0.05j*x_host.imag
bond_delta, bond_beta = changes(index(x_bond), n_LL)
reflectance = abs((n_LL - 1)/(n_LL + 1))**2


def absorbed(n):
    return 1 - np.exp(-4*PI*n.imag*thickness/wavelength)


def pct(label, pair):
    print(f"{label}: delta {100*pair[0]:+.3f} %, beta {100*pair[1]:+.3f} %")


for name, value in lattice_L.items():
    print(f"L from lattice sum, {name}: {value:.6f}")
for n_ref, (xv, net, local) in reference.items():
    print(f"n = {n_ref}: x = {xv:.5f}, additive n-1 = {xv/2:.5f}")
    print(f"  Lorentz-Lorenz vs additive rule: {100*net:+.3f} %")
    print(f"  Lorentz-Lorenz vs no local field: {100*local:+.3f} %")
print(f"photon energy: {energy_eV:.1f} eV; wavelength: {wavelength:.3f} nm")
print(f"host: {host_density:.0f} nm^-3, f1 {host_f.real}, f2 {-host_f.imag}")
print(f"absorber: {absorber_density:.0f} nm^-3, "
      f"f1 {absorber_f.real}, f2 {-absorber_f.imag}")
print(f"free-electron polarizability: {free_electron:.4e} nm^3")
print(f"alpha host: {alpha_host:.3e} nm^3")
print(f"alpha absorber: {alpha_abs:.3e} nm^3")
print(f"x host: {x_host:.5f}; x absorber: {x_abs:.5f}")
print(f"x total: {x:.5f}")
for label, n in (("additive rule", n_add), ("no local field, L=0", n_none),
                 ("L=1/4", n_quarter), ("Lorentz-Lorenz, L=1/3", n_LL)):
    print(f"{label}: delta {1-n.real:.6f}, beta {n.imag:.6f}")
pct("Lorentz-Lorenz vs additive", (net_delta, net_beta))
pct("Lorentz-Lorenz vs no local field", (loc_delta, loc_beta))
pct("no local field vs additive", changes(n_none, n_add))
print(f"mixture cross term in n: {cross:.3e}")
print(f"x_host*x_absorber/12: {x_host*x_abs/12:.3e}")
for label, n in (("additive", n_add), ("Lorentz-Lorenz", n_LL)):
    print(f"{label}: absorption {4e3*PI*n.imag/wavelength:.4f} um^-1, "
          f"absorbed {100*absorbed(n):.3f} %")
print(f"film thickness: {thickness:.0f} nm")
print(f"small-delta case: x = {x_strong:.3f}")
pct("  Lorentz-Lorenz vs additive", (strong_delta, strong_beta))
print(f"disorder boxes: {len(disorder)}, side {side:.1f} nm")
print(f"least distances: host-host {host_gap:.2f} nm, "
      f"host-absorber {absorber_gap:.2f} nm")
print(f"mean fractional shift of x by disorder: {mean_shift:.2e}")
print(f"box-to-box spread of that shift: {np.std(disorder, ddof=1):.1e}")
pct("disorder effect", (dis_delta, dis_beta))
print(f"radius of sphere per atom: {radius:.4f} nm")
print(f"retardation measure (k*radius)^2: {retardation:.5f}")
pct("2 % higher density", (den_delta, den_beta))
pct("5 % higher host f2", (bond_delta, bond_beta))
print(f"normal-incidence surface reflectance: {reflectance:.2e}")
print("all assertions hold")
```

It prints:

```
L from lattice sum, simple cubic: 0.333333
L from lattice sum, body-centred: 0.333333
L from lattice sum, face-centred: 0.333333
n = 0.98: x = -0.04013, additive n-1 = -0.02006
  Lorentz-Lorenz vs additive rule: -0.323 %
  Lorentz-Lorenz vs no local field: -1.333 %
n = 1.5: x = 0.88235, additive n-1 = 0.44118
  Lorentz-Lorenz vs additive rule: +13.333 %
  Lorentz-Lorenz vs no local field: +34.413 %
photon energy: 92.0 eV; wavelength: 13.477 nm
host: 100 nm^-3, f1 2.4, f2 0.5
absorber: 1 nm^-3, f1 10.0, f2 20.0
free-electron polarizability: -1.2964e-05 nm^3
alpha host: -3.111e-05+6.482e-06j nm^3
alpha absorber: -1.296e-04+2.593e-04j nm^3
x host: -0.03910+0.00815j; x absorber: -0.00163+0.00326j
x total: -0.04073+0.01140j
additive rule: delta 0.020363, beta 0.005702
no local field, L=0: delta 0.020558, beta 0.005821
L=1/4: delta 0.020365, beta 0.005703
Lorentz-Lorenz, L=1/3: delta 0.020301, beta 0.005665
Lorentz-Lorenz vs additive: delta -0.304 %, beta -0.645 %
Lorentz-Lorenz vs no local field: delta -1.247 %, beta -2.688 %
no local field vs additive: delta +0.954 %, beta +2.099 %
mixture cross term in n: 3.106e-06-1.108e-05j
x_host*x_absorber/12: 3.096e-06-1.172e-05j
additive: absorption 5.3167 um^-1, absorbed 19.157 %
Lorentz-Lorenz: absorption 5.2824 um^-1, absorbed 19.046 %
film thickness: 40 nm
small-delta case: x = -0.002+0.040j
  Lorentz-Lorenz vs additive: delta +6.617 %, beta -0.044 %
disorder boxes: 6, side 1.0 nm
least distances: host-host 0.12 nm, host-absorber 0.20 nm
mean fractional shift of x by disorder: 2.76e-04-1.58e-04j
box-to-box spread of that shift: 5.4e-05
disorder effect: delta +0.023 %, beta +0.084 %
radius of sphere per atom: 0.1332 nm
retardation measure (k*radius)^2: 0.00386
2 % higher density: delta +1.994 %, beta +1.987 %
5 % higher host f2: delta +0.002 %, beta +3.571 %
normal-incidence surface reflectance: 1.13e-04
all assertions hold
```
